# Why a donor's second electron needs two exponents to bind

**Question**

I am working on shallow donors in GaAs and want to know whether a neutral donor can hold a second electron, forming D⁻. I treat the donor as a hydrogen atom with an effective mass and a dielectric constant, and I put both electrons into the same orbital, \(e^{-z(r_1+r_2)}\). After minimizing over \(z\), the energy lies above that of a neutral donor plus a free electron, so the second electron seems to be unbound.

A colleague says that the trial function

\[
e^{-ar_1-br_2}+e^{-br_1-ar_2}
\]

gives a binding of about 0.027 effective Rydberg. How can this be shown by hand? Is it the different exponents or the symmetrization that does the work? And does the number mean anything for a real donor?

**Answer**

Your calculation is probably right, but the conclusion does not follow from it. A variational energy is an upper bound. If it lies below the threshold, binding is proved; if it lies above, the trial function has failed to decide.

**Units and threshold**

Take one isotropic band of mass \(m\), a static permittivity \(\varepsilon\) and a point charge at the donor. Measure length in the effective Bohr radius \(a^*\) and energy in the effective hartree, \(1\,\mathrm{Ha}^*=2\,\mathrm{Ry}^*\). Then

\[
H=h_1+h_2+\frac1{r_{12}},\qquad h=-\tfrac12\nabla^2-\frac1r .
\]

With one electron far away and at rest, the other has at best the hydrogen energy \(-\tfrac12\). The threshold is therefore \(-\tfrac12\,\mathrm{Ha}^*=-1\,\mathrm{Ry}^*\), and the binding is \(-1-2E\) in Ry* when \(E\) is in Ha*.

**The integrals**

Let \(\phi_a=\sqrt{a^3/\pi}\,e^{-ar}\). Two elementary integrals are needed:

\[
\int e^{-pr}d^3r=\frac{8\pi}{p^3},\qquad \int \frac{e^{-pr}}r d^3r=\frac{4\pi}{p^2}.
\]

The first gives the overlap,

\[
S=\langle\phi_a|\phi_b\rangle=\frac{8(ab)^{3/2}}{(a+b)^3}.
\]

Since \(\nabla\phi_a=-a\hat{\mathbf r}\phi_a\), the kinetic element is \(\tfrac12\int\nabla\phi_a\cdot\nabla\phi_b\,d^3r=\tfrac12abS\). The second integral gives \(\langle\phi_a|1/r|\phi_b\rangle=\tfrac12(a+b)S\). Hence

\[
h_{ab}=\frac S2\,[ab-(a+b)],\qquad h_{aa}=\frac{a^2}2-a .
\]

For the repulsion, find the potential of the density \(\phi_a^2\) with the shell theorem. Charge inside \(r\) acts from the centre, and each outer shell contributes its charge divided by its own radius:

\[
\begin{aligned}
U_a(r)&=\frac1r\left[1-e^{-2ar}(1+2ar+2a^2r^2)\right]+e^{-2ar}(a+2a^2r)\\
&=\frac1r-e^{-2ar}\left(a+\frac1r\right).
\end{aligned}
\]

Averaging this over \(\phi_b^2\) gives the direct integral

\[
\begin{aligned}
J&=b-\frac{b^3}{(a+b)^2}-\frac{ab^3}{(a+b)^3}\\
&=\frac{b[(a+b)^3-b^2(a+b)-ab^2]}{(a+b)^3}
=\frac{ab(a^2+3ab+b^2)}{(a+b)^3}.
\end{aligned}
\]

For equal exponents \(c\) this is \(5c/8\). The exchange integral is the self-repulsion of \(\phi_a\phi_b\), which is \(S\) times a normalized 1s density of exponent \(c=(a+b)/2\). Therefore

\[
K=S^2\,\frac{5c}8=\frac{5(a+b)}{16}S^2 .
\]

**The energy**

Use \(\Psi=\phi_a(1)\phi_b(2)+\phi_b(1)\phi_a(2)\), which is your colleague's function times a constant. It is symmetric in space, so it goes with the antisymmetric spin singlet. Its norm is \(2+2S^2\). The two diagonal terms of the numerator each give \(h_{aa}+h_{bb}+J\), and the two cross terms each give \(2Sh_{ab}+K\). Dividing by the norm,

\[
E=\frac{h_{aa}+h_{bb}+2Sh_{ab}+J+K}{1+S^2}.
\]

With \(a=b=z\) we have \(S=1\) and \(J=K=5z/8\), so

\[
E=\frac{4(z^2/2-z)+5z/4}{2}=z^2-\frac{11}8z .
\]

The minimum is at \(z=11/16\), where \(E=-121/256=-0.4727\) Ha*. This is your result: 0.0547 Ry* above threshold.

**Reduction to one variable**

Write

\[
a=z(1+d),\qquad b=z(1-d),\qquad q=1-d^2=\frac{4ab}{(a+b)^2}.
\]

Here \(z\) sets the overall size and \(q\) the disparity: \(q=1\) means equal exponents, and \(q\to0\) means one very diffuse orbital. Using \(a+b=2z\), \(ab=z^2q\) and \(a^2+b^2=2z^2(2-q)\), each piece becomes

\[
\begin{aligned}
S^2&=q^3,\\
h_{aa}+h_{bb}&=z^2(2-q)-2z,\\
2Sh_{ab}&=q^3(z^2q-2z),\\
J&=\tfrac18zq(4+q),\\
K&=\tfrac58zq^3 .
\end{aligned}
\]

For \(J\), I used \(a^2+3ab+b^2=(a+b)^2+ab=z^2(4+q)\). Collecting powers of \(z\),

\[
E=\frac{Dz^2-Nz/8}{1+q^3},
\]
\[
D=2-q+q^4,\qquad N=16-4q-q^2+11q^3 .
\]

The \(q^3\) coefficient in \(N\) comes from \(8(2-\tfrac58)=11\). Setting \(\partial E/\partial z=0\) gives \(z=N/(16D)\), and substitution leaves

\[
E(q)=-\frac{N^2}{256\,D\,(1+q^3)} .
\]

**A proof with fractions**

Choose \(q=2/3\). Then

\[
N=\frac{436}{27},\qquad D=\frac{124}{81},\qquad 1+q^3=\frac{35}{27},
\]
\[
E=-\frac{436^2}{729}\cdot\frac{2187}{256\cdot124\cdot35}
=-\frac{35643}{69440}=-0.51329\ \mathrm{Ha}^* .
\]

The numerator exceeds half the denominator, \(34720\), so \(E<-\tfrac12\). The second electron is bound in this model, by at least

\[
\frac{35643}{34720}-1=\frac{923}{34720}=0.0266\ \mathrm{Ry}^* .
\]

Numerical minimization over \(q\) barely changes this: \(q=0.673\), \(a=1.039\), \(b=0.283\), and again a binding of 0.0266 Ry*, which rounds to your colleague's 0.027. One electron is nearly a normal donor electron and the other is much more diffuse, with the two roles shared equally between them.

**Why the shared exponent misses it**

Exchanging \(a\) and \(b\) leaves \(E\) unchanged, so there is no term linear in \(d\) at \(a=b\). That point is stationary, but it need not be a minimum. To order \(d^2\), with \(q=1-d^2\),

\[
N\simeq22-27d^2,\qquad D\simeq2-3d^2,\qquad 1+q^3\simeq2-3d^2,
\]
\[
\begin{aligned}
E&\simeq-\frac{121}{256}\left(1-\frac{27}{11}d^2+3d^2\right)\\
&=-\frac{121}{256}-\frac{33}{128}d^2 .
\end{aligned}
\]

Your optimum is a saddle: the energy rises if both exponents change together and falls if they split.

Splitting too far fails as well. The condition \(E<-\tfrac12\) is \(N^2>128D(1+q^3)\). The two sides are

\[
\begin{aligned}
N^2={}&256-128q-16q^2+360q^3\\
&-87q^4-22q^5+121q^6,\\
128D(1+q^3)={}&256-128q+256q^3+128q^7 .
\end{aligned}
\]

Subtracting and dividing by \(q^2>0\), binding requires

\[
-16+104q-87q^2-22q^3+121q^4-128q^5>0 .
\]

This holds for \(0.182<q<0.868\). For small \(q\), the leading result is \(E\simeq-\tfrac12+q^2/32\). In that limit \(a\to1\) and \(q\simeq4b\), so the excess is \(b^2/2\), the kinetic energy of the diffuse electron. To this order its attraction to the donor is cancelled by the repulsion of the inner electron. As \(q\) increases from zero, the energy therefore first rises above threshold, then dips below it, and finally climbs to your value at \(q=1\). A root count finds two stationary points for \(0.001<q<1\), matching one maximum and one minimum.

**Exponents or symmetrization?**

Drop the second term and keep only \(\phi_a(1)\phi_b(2)\). This is not an allowed two-electron singlet, but it isolates the effect of the cross terms. Its energy is

\[
h_{aa}+h_{bb}+J=z^2(2-q)-\frac z8(16-4q-q^2),
\]

with the minimum over \(z\)

\[
E_{\rm prod}=-\frac{(16-4q-q^2)^2}{256(2-q)} .
\]

Going below \(-\tfrac12\) would require \((16-4q-q^2)^2>256-128q\). Expanding the square reduces this to

\[
q^2(-16+8q+q^2)>0 .
\]

For \(0<q\le1\) the bracket is at most \(-7\), so the product never binds. At \(q=2/3\), with \(z\) optimized separately in each case, the product gives \(-0.4867\) Ha* and the symmetrized function \(-0.5133\) Ha*. Within functions built from these two exponentials alone, you need both ingredients: different exponents and the cross terms. A factor that depends on \(r_{12}\) offers another route, and can give binding even with equal exponents.

Nor is a better-shaped shared orbital enough, at least within the family I tried. Put both electrons in \(e^{-ar}+c\,e^{-br}\) and vary all three parameters numerically. The search gives \(-0.4878\) Ha*, still above threshold. The best shared orbital of any shape, the restricted Hartree–Fock limit, reaches only \(-0.4879\) Ha*. The difference is visible in the identity

\[
\begin{aligned}
&\phi_a(1)\phi_b(2)+\phi_b(1)\phi_a(2)\\
&\quad=\tfrac12\left[g(1)g(2)-u(1)u(2)\right],
\end{aligned}
\]

where \(g=\phi_a+\phi_b\) and \(u=\phi_a-\phi_b\). The function \(u\) changes sign at one radius. Its product is positive when both electrons are on the same side of that radius, and there it reduces the amplitude; when they are on opposite sides it increases the amplitude. When one electron is close in, the other tends to be far out. This is radial correlation, which a single shared orbital cannot describe.

**How good is 0.027?**

It is a lower bound on the model's binding, not its value. The trial function does not depend on the angle between the two electrons. A 28-function basis in \(r_1\) and \(r_2\) alone raises the binding only to 0.0289 Ry*. A 34-function basis that also contains \(r_{12}\) gives 0.0554 Ry*, about twice your colleague's number. Most of what is missing is therefore angular correlation, and this survives convergence. Both numbers are still variational and move by one unit in the last digit in larger bases: the radial limit is 0.0290 Ry* and the fully correlated binding is 0.0555 Ry*.

Watch the units here: 0.0554 Ry* is 0.0277 Ha*. That resembles 0.027 Ry*, but is twice as much energy.

**Numbers for GaAs**

Take the rough typical values \(m=0.067\,m_e\) and \(\varepsilon=12.9\). Scaling the hydrogen values gives

\[
\mathrm{Ry}^*=13.606\ \mathrm{eV}\times\frac{0.067}{12.9^2}=5.48\ \mathrm{meV},
\]
\[
a^*=0.0529\ \mathrm{nm}\times\frac{12.9}{0.067}=10.2\ \mathrm{nm}.
\]

The two-exponent binding is \(0.0266\times5.48=0.146\) meV, equivalent to 1.7 K. With \(r_{12}\) included it is 0.304 meV. A 1s orbital has mean radius \(3/(2\times\text{exponent})\), so the inner and outer orbitals have mean radii of about 15 nm and 54 nm.

*Temperature.* For dilute free electrons of density \(n\), the chemical potential measured from the band edge obeys \(n=N_ce^{\mu/kT}\), where \(N_c\) is the effective band density of states. D⁻ has spin weight 1 and the neutral donor 2. Adding an electron with binding \(E_b\) then gives

\[
\frac{[D^-]}{[D^0]}=\frac12e^{(\mu+E_b)/kT}=\frac n{2N_c}e^{E_b/kT}.
\]

Suppose that weak light or injection holds \(n=10^{11}\ \mathrm{cm^{-3}}\) fixed, and that the free electrons and both donor states still equilibrate with one another. Without such a source, almost no free electrons would remain at 0.3 K, where the donor binding of 5.48 meV is about 200 \(kT\). At 4.2 K, \(N_c=7.2\times10^{14}\ \mathrm{cm^{-3}}\), and the ratio is about \(10^{-4}\) with either binding. At 0.3 K, \(N_c=1.38\times10^{13}\ \mathrm{cm^{-3}}\), and it is about 1 with the smaller binding but about 460 with the larger. Angular correlation cannot be ignored in a cold population estimate. A ratio that large also presumes a supply of extra electrons that keeps \(n\) fixed, and the formula neglects the interactions among the many D⁻ ions it implies. These are not small: at \(10^{13}\ \mathrm{cm^{-3}}\), two unscreened charges one spacing (464 nm) apart interact by 0.24 meV, about 9 \(kT\) at 0.3 K and comparable with the binding, so the large ratio shows sensitivity to \(E_b\) and is not a population to expect at that density. The Debye formula gives a screening length of 429 nm at 0.3 K, but a sphere of that radius holds on average only 0.03 free electrons, so the formula does not describe screening here.

*Stray fields.* With \(10^{12}\ \mathrm{cm^{-3}}\) charged impurities, the typical spacing is 1000 nm, and one charge at that distance produces 1.1 V/cm at the donor. Many randomly placed charges together typically give a field several times larger, unless it is screened. To see what a field of 1.1 V/cm can do, suppose instead that it is uniform, as between distant electrodes. Let \(F\) be the force and \(E_b\) the binding, both in effective atomic units, so that \(E_b=0.0133\ \mathrm{Ha}^*\) for the two-exponent function. The tunnelling exponent through the triangular barrier is

\[
2\int_0^{E_b/F}\!\sqrt{2(E_b-Fx)}\,dx=\frac{2(2E_b)^{3/2}}{3F}=27.9
\]

for the two-exponent binding, a factor of \(8\times10^{-13}\) before any attempt rate. The exponent varies as \(1/F\), so a uniform field five times stronger would cut it to about 6. It also varies as \(E_b^{3/2}\), so the binding found with \(r_{12}\) makes it about three times larger. The barrier length \(E_b/F\) is about 1300 nm, more than the distance to the impurity, so this estimate applies to a uniform field and not to the field of that single charge. It also covers tunnelling only: free electrons heated by the field can knock the second electron out, and in pure material this may happen first.

*Smaller corrections.* Weak coupling to optical phonons raises the mass by a fraction of about \(\alpha/6\), where \(\alpha=(1/\varepsilon_\infty-1/\varepsilon)\sqrt{(13.606\ \mathrm{eV}/\hbar\omega)(m/m_e)}\). With the assumed inputs \(\varepsilon_\infty=10.9\) and \(\hbar\omega=36\) meV, \(\alpha=0.072\) and the shift is 1.2%, if 0.067 is taken as the bare mass; Ry* shifts by the same fraction. The kinetic energy is 0.37% of a 1.5 eV gap, so nonparabolicity is weak. Its effect on the D⁻ binding is the difference between the shifts of the two charge states, which I have not calculated. A short-range potential at the donor core shifts both charge states in proportion to their electron density there. In the two-exponent function that density is 1.3% larger than in the neutral donor, so an assumed 0.1 meV lowering of the neutral level would add 0.0013 meV to the binding, to first order. Such a small difference between two densities depends strongly on the trial function: a converged function with \(r_{12}\) gives an excess of about 3.4% and hence about 0.0034 meV. Either way the correction is about 1% of the binding.

**Where a real device departs from this**

The mass and permittivity are ordinary for GaAs, but an isolated donor implies very pure material. At \(10^{13}\ \mathrm{cm^{-3}}\) the donor spacing is 464 nm, comfortably larger than the outer orbital. At a device-like doping of \(10^{16}\ \mathrm{cm^{-3}}\) it would be ten times smaller, about 46 nm. That is less than the 54 nm mean radius of the outer trial orbital and less than twice the 28 nm mean electron radius of the fully correlated state. It also gives \(n^{1/3}a^*=0.22\), close to the Mott value of about 0.25 at which even the neutral donors delocalize. The extra electron then reaches neighbouring donors, and the isolated binding energy is no longer a sound starting point for a small correction. Charged impurities set a further limit: at \(10^{12}\ \mathrm{cm^{-3}}\) their unscreened median field is about 5.5 times the single-charge value, and a uniform field of that size cuts the tunnelling exponent to about 15 even with the full binding. For cold, pure material with few charged centres, I would use 0.3 meV as the model's estimate and keep 0.146 meV as the bound you can derive by hand. The numerical output below gives the values in more detail.

## Computed results

```
shared exponent, best z: 0.6875 1/a*
shared exponent, energy: -0.472656 Ha*
shared exponent, energy above threshold: 0.0547 Ry*
energy gain per d^2 on splitting: 0.2578 Ha*
energy at q=2/3, exact fraction: -35643/69440 Ha*
energy at q=2/3: -0.513292 Ha*
binding at q=2/3: 0.02658 Ry*
window of binding in q: 0.1817 to 0.8677
stationary points for 0.001<q<1: 2
best q: 0.6732; best d: 0.5717
best mean exponent z: 0.6612 1/a*
best a: 1.0392 1/a*; best b: 0.2832 1/a*
orbital overlap S at optimum: 0.5523
two-exponent energy: -0.513303 Ha*
two-exponent binding: 0.02661 Ry*
unsymmetrized energy at q=2/3: -0.486690 Ha*
shared two-exponential orbital, energy: -0.48782 Ha*
radial basis size: 28 functions
radial basis, binding: 0.0289 Ry*
basis with r12, size: 34 functions
basis with r12, energy: -0.52771 Ha*
basis with r12, binding: 0.0554 Ry*
input mass: 0.067 m_e; static permittivity: 12.9
effective Rydberg: 5.478 meV
effective Bohr radius: 10.19 nm
shared-exponent deficit: 0.300 meV
two-exponent binding: 0.146 meV
binding with r12: 0.304 meV
two-exponent binding / k_B: 1.69 K
mean radius of orbital a: 14.7 nm
mean radius of orbital b: 54.0 nm
input free-electron density: 1e+11 cm^-3
band density of states at 0.3 K: 1.38e+13 cm^-3
D-/D0 at 0.3 K, two-exponent binding: 1.02e+00
D-/D0 at 0.3 K, binding with r12: 4.57e+02
band density of states at 4.2 K: 7.21e+14 cm^-3
D-/D0 at 4.2 K, two-exponent binding: 1.04e-04
D-/D0 at 4.2 K, binding with r12: 1.60e-04
Debye length at 0.3 K: 429 nm
input donor density: 1e+13 cm^-3
donor spacing n^(-1/3): 464 nm
input charged-impurity density: 1e+12 cm^-3
charged-impurity spacing: 1000 nm
field of one charge at that spacing: 1.12 V/cm
tunnelling exponent in that field: 27.9
tunnelling factor exp(-exponent): 7.9e-13
input high-frequency permittivity: 10.9; phonon: 36.0 meV
polaron coupling: 0.072; mass shift: 1.2 %
input gap: 1.5 eV; kinetic energy/gap: 0.37 %
contact density, D- over D0: 1.0126
input central-cell shift of D0: 0.1 meV
resulting change of binding: 0.0013 meV
```
